# Mean log transmission and localisation of phonons with uniformly random phases

## Definitions and conventions

A longitudinal elastic wave travels along $x$, at normal incidence on flat layers embedded in a host. Its displacement is the real part of $u(x)e^{-i\omega t}$. A medium of density $\rho$ and sound speed $v$ has wave number $k=\omega/v$ and impedance $Z=\rho v$; index 1 marks the host and index 2 the layers. There is one coherent channel, and frequency is conserved.

A block of layers has transmission and reflection amplitudes $t,r$ for a wave from the left and $t',r'$ for a wave from the right, with phases referred to its outer faces. The host lies on both sides, so $T=|t|^2$ and $R=|r|^2$ are ratios of energy flux. $T_N$ belongs to a chain of $N$ layers, $T_1$ to one layer.

Neighbouring layers are separated by gaps $s_n$. The central assumption is that the round-trip phases $\varphi_n=2k_1s_n$ are independent of each other and of the layers, and uniform modulo $2\pi$. Angle brackets average over them. The mean period, gap plus layer, is $d$, and the localisation length $\xi$ is defined by

$$T_{\rm typical}=e^{\langle\ln T_N\rangle}=e^{-2L/\xi},\qquad L=Nd .$$

Thus $\xi$ is the decay length of the amplitude, and the intensity decays over $\xi/2$. The claim to be derived is

$$\langle\ln T_N\rangle=N\ln T_1,\qquad \xi=\frac{2d}{\ln(1/T_1)} .$$

## One layer

With stress $\sigma=\rho v^2u'$, the equation of motion is $\sigma'=-\rho\omega^2u$. Both $u$ and $\sigma$ are continuous at a face. Define $w=\sigma/(\omega Z_1)$. In the host a forward wave has $w=iu$ and a backward wave has $w=-iu$.

Inside a layer of thickness $a$, write $u=A\cos k_2x+B\sin k_2x$. Since $\rho_2v_2^2k_2=\omega Z_2$,

$$w=\frac{Z_2}{Z_1}(-A\sin k_2x+B\cos k_2x).$$

At $x=0$ this gives $A=u(0)$ and $B=q\,w(0)$, with $q=Z_1/Z_2$. Let $\theta=k_2a$, $C=\cos\theta$, $S=\sin\theta$. Then

$$u(a)=C\,u(0)+qS\,w(0),\qquad w(a)=-\frac Sq\,u(0)+C\,w(0).$$

The inverse relation has $S\to-S$. Behind the layer there is only the outgoing wave, $u(a)=t$, $w(a)=it$, so

$$u(0)=(C-iqS)t,\qquad w(0)=\left(\frac Sq+iC\right)t .$$

In front, $u(0)=1+r$ and $w(0)=i(1-r)$. The incident amplitude is therefore

$$1=\frac{u(0)-iw(0)}2=t\left[C-\frac i2\left(q+\frac1q\right)S\right].$$

Taking the squared modulus, and using $C^2=1-S^2$ and $(q+1/q)^2-4=(q-1/q)^2$,

$$\frac1{T_1}=1+\frac14\left(q-\frac1q\right)^2\sin^2k_2a .$$

Limits: equal impedances give $T_1=1$, and so does a layer of a whole number of half wavelengths.

Two conservation laws will be needed. First, for real $\rho$ and $v$,

$$\frac{d}{dx}{\rm Im}(u^*\sigma)={\rm Im}\left(\rho v^2|u'|^2-\rho\omega^2|u|^2\right)=0 .$$

Since ${\rm Im}(u^*w)$ is $1-|r|^2$ in front and $|t|^2$ behind, $R+T=1$. Second, for two solutions $u_a,u_b$ at the same frequency, $u_aw_b-w_au_b$ is constant, because the terms in its derivative cancel in pairs. For incidence from the left ($a$) and from the right ($b$), it equals $-2it'$ on the left and $-2it$ on the right. Hence $t'=t$, and in a lossless block $|r'|^2=1-T=|r|^2$.

**Numbers.** Take 1 THz waves in SiC, with rough values $\rho_1=3.2$ g/cm³ and $v_1=12.5$ km/s. The layers are 1 nm thick model layers of a softer medium, with $\rho_2=3.0$ g/cm³ and $v_2=8.0$ km/s. The impedances are 40 and 24 in units of g/cm³ km/s, so $q-1/q=1.6667-0.6000=1.0667$. The phase $k_2a=0.7854$ gives $\sin^2k_2a=0.500$, and

$$\frac1{T_1}=1+\frac{1.0667^2}{4}(0.500)=1.1422,\qquad T_1=0.8755,\qquad R_1=0.1245 .$$

Direct integration of the elastic equations gives the same $T_1$ to the six digits printed. The quantity to follow is $\ln(1/T_1)=0.1330$.

## Two scatterers

Let block $A$ be followed by a gap $s$ and block $B$. The direct path contributes $t_Ae^{ik_1s}t_B$. Each extra round trip multiplies it by $r_B\,r_A'\,e^{2ik_1s}$. With $z=r_A'r_B$ and $|z|<1$, the geometric series gives

$$t_{AB}=\frac{t_At_Be^{ik_1s}}{1-ze^{i\varphi}},\qquad
\ln T_{AB}=\ln T_A+\ln T_B-\ln|1-ze^{i\varphi}|^2 .$$

Interference lives entirely in the last term. For two identical lossless layers $|z|=R_1$, so the transmission runs from $[T_1/(1+R_1)]^2=0.606$ up to $[T_1/(1-R_1)]^2=1$ as the gap changes. A single gap does not in general obey the additive law; the average does. To see this, expand

$$\ln|1-ze^{i\varphi}|^2=2\,{\rm Re}\ln(1-ze^{i\varphi})=-2\,{\rm Re}\sum_{m=1}^\infty\frac{z^me^{im\varphi}}m .$$

For $|z|<1$ the series converges uniformly in $\varphi$ and may be averaged term by term. Every term has $m\ge1$, and $\langle e^{im\varphi}\rangle=0$. Therefore

$$\langle\ln|1-ze^{i\varphi}|^2\rangle=0,\qquad \langle\ln T_{AB}\rangle=\ln T_A+\ln T_B .$$

The scattering need not be weak: all powers of $z$ are included, and each averages to zero.

## Any number of scatterers

Add layer $n+1$ to a chain of $n$ layers. The right-hand reflection $r_n'$ of the chain depends on the earlier gaps but not on the new phase $\varphi_n$. Hold the earlier gaps fixed and average over $\varphi_n$: the interference term vanishes. Then average over the earlier gaps. Repeating this from $n=1$ upward gives, for layers with individual transmissions $p_j$,

$$\langle\ln T_N\rangle=\sum_{j=1}^N\ln p_j ,$$

which is $N\ln T_1$ for identical layers.

For four identical layers, averaging over a full grid of the three phases gives $-0.53190273$, equal to $4\ln T_1$ in all printed digits. Layers of 0.5, 1.0, 1.25 and 2.0 nm give $-0.603638$, which agrees with the sum of their separate logarithms. Identity of the scatterers is thus a convenience.

Neither did the averaging use losslessness of the layers; it did use a real $k_1$ in the gaps. If the host absorbs, the modulus of the round-trip factor depends on $s$ and the harmonics no longer vanish exactly. For a host damping path of 3 µm the residue in the four-layer mean, beyond the plain attenuation, is only about $5\times10^{-5}$. With absorption in each layer (transmission 0.82516, absorbed share 0.05737), the four-layer mean is $-0.768716=4\ln0.82516$ to the accuracy of the input. Absence of loss has a different role: it ensures that the missing flux has been reflected, so that the decay can be read as localisation.

## From the average to one long sample

A length defined by an average is useful for a single stack only if fluctuations become relatively small. Define

$$Y_n=-\ln|1-r_n'r_1e^{i\varphi_n}|^2,\qquad
\ln T_N=N\ln T_1+\sum_{n=1}^{N-1}Y_n .$$

With earlier gaps fixed, $Y_n$ has zero mean. For $m<n$, $Y_m$ is already fixed by those gaps, so $\langle Y_mY_n\rangle=0$. Only squares remain in the variance. If $|z|=\varrho$ and $\alpha$ is the total phase of $ze^{i\varphi}$, then $Y=2\sum_m\varrho^m\cos(m\alpha)/m$. Different cosines are orthogonal and each $\cos^2$ averages to $1/2$:

$$\langle Y^2\rangle=4\sum_{m=1}^\infty\frac{\varrho^{2m}}{2m^2}=2\,{\rm Li}_2(\varrho^2),\qquad {\rm Li}_2(x)=\sum_{m=1}^\infty\frac{x^m}{m^2}.$$

Without loss, $\varrho^2=R_1R_n$. Hence

$$\mathrm{Var}\ln T_N=2\sum_{n=1}^{N-1}\langle{\rm Li}_2(R_1R_n)\rangle\le2(N-1){\rm Li}_2(R_1).$$

The variance of $(\ln T_N)/N$ is at most $2{\rm Li}_2(R_1)/N$, which tends to zero. So $(\ln T_N)/N$ converges to $\ln T_1$ in mean square. For independent gaps drawn from one distribution of finite mean, the actual length of the stack divided by $N$ tends to $d$, and one long stack has the decay rate $\ln(1/T_1)/d=2/\xi$.

The gaps of the example are uniform between 20 and 32.5 nm. This range is one host wavelength, so $\varphi$ covers $4\pi$ uniformly. With $d=26.25+1=27.25$ nm,

$$\xi=\frac{2(27.25\ {\rm nm})}{0.1330}=410\ {\rm nm}=0.410\ \mu{\rm m},\qquad \xi/2=205\ {\rm nm}.$$

In 10,000 random chains of 300 layers, the mean of $\ln T$ is $-39.86\pm0.09$, against the predicted $-39.89$.

Two limits clarify the fluctuations. As the chain grows, $R_n\to1$ in probability and the variance per layer tends to $2{\rm Li}_2(R_1)$. For weak scattering both $\ln(1/T_1)$ and ${\rm Li}_2(R_1)$ approach $R_1$, so $\xi\simeq2d/R_1$ and the variance is twice the magnitude of the mean. Here $2{\rm Li}_2(R_1)=0.2572$, while twice $0.1330$ is $0.2660$. For nearly opaque layers the variance per layer approaches $\pi^2/3$ while the mean decay per layer grows without limit.

The standard deviation of $\ln T$, relative to its mean, is 0.51 for 40 layers and 0.22 for 300. What sharpens is the decay rate, not the transmission itself: the standard deviation of $\ln T$ grows from 2.7 at 40 layers to 8.6 at 300.

## Averages that do not give this length

The order of logarithm and average matters. For two lossless blocks,

$$\left\langle\frac1{T_{AB}}\right\rangle=\frac{\langle|1-ze^{i\varphi}|^2\rangle}{T_AT_B}=\frac{1+R_AR_B}{T_AT_B}.$$

Double this, subtract one, and substitute $T=1-R$ in the numerator:

$$\frac{2+2R_AR_B-(1-R_A)(1-R_B)}{T_AT_B}
=\frac{1+R_A}{T_A}\,\frac{1+R_B}{T_B}.$$

Since $(1+R)/T=2/T-1$ is linear in $1/T$, the average over earlier gaps can be taken at each step, and

$$2\langle1/T_N\rangle-1=(2/T_1-1)^N .$$

For four layers this gives $\langle1/T_4\rangle=1.8609$, as does the phase grid. For weak scattering $\ln(2/T_1-1)\simeq2R_1$, twice the decay rate of the typical transmission: in a long chain, rare samples of very low transmission dominate the mean reciprocal.

Now add intensities instead of amplitudes. The round trips give $T_{AB}=T_AT_B/(1-R_AR_B)$, so

$$\frac1{T_{AB}}-1=\frac{R_A(1-R_B)+R_B(1-R_A)}{T_AT_B}=\frac{R_A}{T_A}+\frac{R_B}{T_B}.$$

Thus $T_N^{\rm inc}=1/(1+NR_1/T_1)$, an algebraic decay without a localisation length.

For 40 layers, of mean length 1090 nm, the results are:

- typical transmission $T_1^{40}$: 0.0049;
- sampled median: 0.0053, with a sampling error of about 0.0002 (200,000 chains give 0.0056);
- sampled mean: $0.0574\pm0.0014$;
- intensities without interference: 0.1495;
- $1/\langle1/T\rangle$: $9.0\times10^{-5}$.

The mean exceeds the typical value because the exponential is convex. It lies below the intensity result for a related reason. With block $A$ fixed, the phase average of $1/|1-ze^{i\varphi}|^2$ is $1/(1-|z|^2)$, which reproduces the intensity rule. But $T_AT_B/[1-(1-T_A)R_B]$ is an increasing, concave function of $T_A$. Averaging over a fluctuating $T_A$ therefore cannot raise the result above the rule evaluated at the mean, and induction gives $\langle T_N\rangle\le T_N^{\rm inc}$.

## Removing the uniform phase

First make every gap equal to $s$. The matrix for one period has unit determinant and half trace

$$h=C\cos k_1s-\frac12\left(q+\frac1q\right)S\sin k_1s .$$

If $|h|<1$, its eigenvalues have modulus one and the waves remain bounded. For $s=26.25$ nm, $k_1s=4.2\pi$ and $h=0.572-0.471=0.101$, so 1 THz lies in a pass band. The computed change in $\ln(1/T)$ between 100 and 300 layers is only 0.0002 per layer, consistent with a bounded oscillation. The layers still reflect 12% each, but there is no localisation.

Next let the gaps vary uniformly over 1 nm around the same mean. The decay is $0.00306\pm0.00004$ per layer, about 43 times smaller than $\ln(1/T_1)$. The presence of disorder is therefore not a sufficient condition for the formula. The factor belongs to this mean gap, near the middle of a pass band. It is about 9 for a mean gap of 24.5 nm. For 23.5 nm, where $|h|>1$ and Bragg reflection already gives exponential decay, the rate is about 5 times larger than $\ln(1/T_1)$.

For a uniform gap distribution of width $W$,

$$|\langle e^{im\varphi}\rangle|=\left|\frac{\sin(mk_1W)}{mk_1W}\right| .$$

All harmonics vanish when $k_1W$ is a multiple of $\pi$, that is, when $W$ is a whole number of half wavelengths. With $W=12.5$ nm fixed, 0.5 THz also qualifies: the sampled decay is $0.0408\pm0.0002$ and the formula gives 0.0408. At 0.75 THz the decay is 0.1026 instead of 0.0842, or 22% above the formula. At 1.25 THz it is 0.1453 instead of 0.1795, or 19% below. The surviving harmonics enter the two-scatterer average as $2\,{\rm Re}\sum_m z^m\langle e^{im\varphi}\rangle/m$, whose sign depends on the reflection phases and the mean gap. The error can thus have either sign.

## Relation to a real SiC stack

The host values are roughly those of SiC; the layer stands for no particular material. Even the smallest qualifying gap range at 1 THz, 6.25 nm or about 25 lattice planes, is large and would have to be designed in. A thickness step of one lattice plane, roughly 0.25 nm, changes $\varphi$ by only $2(0.503)(0.25)=0.25$ rad at 1 THz, far from a uniform phase. Failure of phase uniformity is a large departure: about 20% at the two neighbouring frequencies, and a factor of 43 for the 1 nm spread about this mean gap. The 20% is not a bound, since a 9 nm range about the same mean gives a decay about 48% above the formula at 1 THz. A relaxation estimate of anharmonic damping at 300 K gives a path of roughly 30 µm, or 3 µm at the relaxation time that maximises damping within that estimate. The intensity decay length is 0.7% or 7% of these paths. However, the thermal relaxation time used, about 3 ps (about 7 ps, with a path near 70 µm, if a Debye average speed of about 8 km/s replaces the longitudinal one in it), gives $\omega\tau\approx19$, whereas the relaxation picture needs $\omega\tau\ll1$. These paths are therefore only indications, and whether damping is a modest correction must be settled with a measured or computed phonon lifetime. For 0.2 nm interface roughness, a rough estimate that treats the faces as independent and ignores interference inside the layer puts diffuse loss at about 0.02 per layer, of order a tenth of $\ln(1/T_1)$. Part of this flux is taken from the reflected beam, so only the part that lowers the specular transmission of a layer adds to the decay. The sign of the net change depends on the lateral scale of the roughness. Averaging the amplitudes over displaced faces raises $\ln(1/T_1)$ by about 3%. Roughness on a short lateral scale acts as a graded interface and lowers it, by about 6% if compliances are mixed and about 35% if moduli are mixed. The result concerns such a beam, not the heat conductivity of the stack. Longitudinal modes below 1 THz hold only about $10^{-5}$ of the heat capacity at 300 K, but their share of the heat current also depends on their speeds and paths. It can be much larger and is not computed here. Further values are in the numerical output.

## Computed values

```
SiC density, rough: 3.2 g/cm3; sound speed: 12.5 km/s
model layer density: 3.0 g/cm3; speed: 8.0 km/s
layer thickness: 1.0 nm; frequency: 1.0 THz
impedances (g/cm3 km/s): host 40.0, layer 24.0
wavelength in host: 12.50 nm
gap range: 20.0 to 32.5 nm
mean period d: 27.25 nm
phase across layer: 0.7854 rad
T1 from formula: 0.875486; from integration: 0.875486
R1: 0.124514
ln(1/T1) per layer: 0.132976
localisation length xi: 409.8 nm = 0.410 um
intensity decay length xi/2: 204.9 nm
4 layers, quadrature mean ln T: -0.53190273
4 layers, 4 ln T1: -0.53190273
4 layers, variance: 0.16278532; dilog sum: 0.16278532
4 layers, mean of 1/T: 1.860916
unequal layers [0.5, 1.0, 1.25, 2.0] nm, mean ln T: -0.603638
absorbing layer: T 0.82516, absorbed share 0.05737
4 absorbing layers, mean ln T: -0.768716
random samples: 10000
N=40: mean ln T -5.331 +- 0.027, N ln T1 -5.319, spread/mean 0.506
N=100: mean ln T -13.297 +- 0.048, N ln T1 -13.298, spread/mean 0.359
N=300: mean ln T -39.861 +- 0.086, N ln T1 -39.893, spread/mean 0.216
variance per layer: sampled 0.2556, 2 Li2(R1) 0.2572
40 layers, mean length: 1090 nm
40 layers, typical T = T1^40: 0.00490
40 layers, median T: 0.00530
40 layers, mean T: 0.05742 +- 0.00136
40 layers, T without interference: 0.14950
40 layers, 1/<1/T>: 8.962e-05
periodic gaps 26.25 nm, decay per layer: 0.000232
gaps spread over 1 nm, decay per layer: 0.00306 +- 0.00004
0.5 THz: decay 0.04079 +- 0.00015, ln(1/T1) 0.04081
0.75 THz: decay 0.10256 +- 0.00032, ln(1/T1) 0.08415
1.25 THz: decay 0.14526 +- 0.00037, ln(1/T1) 0.17952
rough inputs: 300 K, 2.2 J/(cm3 K), 350 W/(m K), Grueneisen 1.0
thermal relaxation time: 3.05 ps
anharmonic path: 29.0 um; worst case 3.0 um
(xi/2)/path: 0.0071; worst case 0.0680
roughness 0.2 nm: diffuse loss per layer 0.0183, relative to ln(1/T1) 0.138
lattice plane spacing, rough: 0.25 nm; relative dispersion shift 6.6e-04
thickness steps of 0.25 nm: mean ln(1/T1) 0.13222
mode conversion scale sin^2 at 5 deg: 0.0076
phonon energy: 4.14 meV; kT: 25.85 meV
heat capacity share of these modes below 1 THz: 1.3e-05
```
